**Stress-retarded oxidation of convex and concave silicon cylinders**

The program shows that growing viscous oxide compresses the silicon radially at both convex and concave interfaces, while the mean stress is tensile at the convex one and compressive at the concave one. Here `a` and `b` are the radii of the silicon interface and the free oxide surface, `G` is the oxide volume made per interface area and time, and `Vk`, `VD` and `VS` are the activation volumes of reaction, diffusivity and solubility. It asserts that the stress formulas agree with a nearly incompressible boundary-value problem, and that the series resistance agrees with a finite-difference diffusion calculation. It also asserts the thickness-growth formula, the small-stress law with its convex threshold, and the agreement of the implicit rate with a separate integration of stress and transport. For 100 nm of oxide at an interface radius of 200 nm, the output gives rates of 0.80 (convex) and 0.19 (concave) relative to a flat face. Reaction alone retards the convex case, whereas all three steps retard the concave case and diffusivity is the strongest. Further lines size shear thinning, crystal orientation, film stress, surface tension and elastic relaxation.

## Check in Python

```python
"""
Result under test: oxide growing on a silicon cylinder presses on the silicon
(radial compression) at BOTH convex and concave interfaces, while the mean
stress is tensile at convex and compressive at concave ones. Reaction can thus
retard convex growth, and reaction, diffusivity and solubility concave growth.

Symbols (SI inside the program; tension positive):
a, b         radius of silicon interface and of free oxide surface
             (b > a: convex rod, b < a: concave hole)
G            oxide volume produced per interface area and time
beta         oxide volume / consumed silicon volume
eta          oxide viscosity
A, B         flat-face constants: dx/dt = B/(A + 2x)
Vk, VD, VS   activation volumes of reaction, diffusivity and solubility
mean, normal mean stress, and radial stress at the silicon interface
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge, zero_Celsius
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq

nm, um, hour, GPa, A3 = 1e-9, 1e-6, 3600.0, 1e9, 1e-30
rate_unit = um / hour
temperature = 900.0 + zero_Celsius
kT = boltzmann * temperature
A, B = 0.5 * um, 0.2 * um**2 / hour
beta = 2.2
eta = 2e12
Vk, VD, VS = 25 * A3, 50 * A3, 5 * A3
volumes = (Vk, VD, VS)
radius, thickness = 200 * nm, 100 * nm
shapes = {"convex": (radius, radius + thickness),
          "concave": (radius, radius - thickness)}


def flow_constant(a, b, G):
    return np.sign(b - a) * (1 - 1 / beta) * a * G


def newton_stresses(a, b, G, viscosity):
    mean = 2 * viscosity * flow_constant(a, b, G) / b**2
    return mean, mean * (1 - b**2 / a**2)


def solve_implicit(right_side):
    """Root of G = right_side(G), scaled by the linear rate B/A."""
    scale = B / A
    root = brentq(lambda g: g - right_side(g * scale) / scale,
                  0.0, 1.5, xtol=1e-15, rtol=1e-14)
    return root * scale


def newton_rate(a, b, viscosity, vols):
    vk, vd, vs = vols

    def right_side(G):
        mean, normal = newton_stresses(a, b, G, viscosity)
        reaction = A / 2 * np.exp(-normal * vk / kT)
        diffusion = a * abs(np.log(b / a)) * np.exp(-mean * vd / kT)
        return B / 2 * np.exp(mean * vs / kT) / (reaction + diffusion)
    return solve_implicit(right_side)


def integrated_stresses(a, b, G, shear_law):
    """Force balance integrated from the free surface for any shear law."""
    log_r = np.linspace(np.log(b), np.log(a), 801)
    c = flow_constant(a, b, G)
    shear = np.sign(c) * shear_law(2 * abs(c) / np.exp(2 * log_r))
    radial = cumulative_trapezoid(2 * shear, log_r, initial=0.0)
    return log_r, radial, radial + shear


def integrated_rate(a, b, shear_law, vols):
    """Flux driven by the gradient of concentration / local solubility."""
    vk, vd, vs = vols

    def right_side(G):
        log_r, radial, mean = integrated_stresses(a, b, G, shear_law)
        solubility = np.exp(mean * vs / kT)
        diffusivity = np.exp(mean * vd / kT)
        reaction = A / 2 * np.exp(-radial[-1] * vk / kT) / solubility[-1]
        diffusion = a * abs(trapezoid(1 / (diffusivity * solubility), log_r))
        return B / 2 / (reaction + diffusion)
    return solve_implicit(right_side)


def resistance_shares(a, b):
    path = a * abs(np.log(b / a))
    return (A / 2) / (A / 2 + path), path / (A / 2 + path)


def small_stress_bracket(a, b):
    share_k, share_d = resistance_shares(a, b)
    return VS + share_d * VD + share_k * Vk * (1 - b**2 / a**2)


# Stress and power: nearly incompressible boundary-value problem
def viscous_boundary_problem(a, b, speed_at_silicon):
    """Lengths in units of a, stresses in eta*speed/a, large bulk viscosity."""
    bulk = 1e5

    def slope(r, y):
        v, radial = y
        dv = (radial - bulk * v / r) / (bulk + 2)
        return [dv, 2 * (v / r - dv) / r]
    sol = solve_ivp(slope, (b / a, 1.0), [1.0, 0.0], rtol=1e-10, atol=1e-12)
    v, radial = sol.y[:, -1]
    dv = slope(1.0, [v, radial])[0]
    hoop = radial + 2 * (v - dv)
    scale = eta * speed_at_silicon / (a * v)
    return radial * scale, 0.5 * (radial + hoop) * scale


for a, b in shapes.values():
    G_test = 0.1 * rate_unit
    c = flow_constant(a, b, G_test)
    mean, normal = newton_stresses(a, b, G_test, eta)
    normal_bvp, mean_bvp = viscous_boundary_problem(a, b, c / a)
    assert abs(normal_bvp / normal - 1) < 1e-3
    assert abs(mean_bvp / mean - 1) < 1e-3
    assert normal_bvp < 0 and mean_bvp * (b - a) > 0
    # integral over r/a, then restored to W/m
    integral = quad(lambda q: 8 * np.pi / q**3, min(1, b / a), max(1, b / a))[0]
    dissipation = eta * c**2 / a**2 * integral
    power = 2 * np.pi * a * abs(normal_bvp) * abs(c / a)
    assert abs(power / dissipation - 1) < 1e-3


# Thickness growth: area bookkeeping for a small silicon loss
def thickness_factor(a, b):
    return 1 / beta + (1 - 1 / beta) * a / b


for a, b in shapes.values():
    loss = 1e-5 * a
    a_new = a - np.sign(b - a) * loss
    b_new = np.sqrt(a_new**2 + b**2 - a**2 + beta * (a**2 - a_new**2))
    growth = abs(b_new - a_new) - abs(b - a)
    assert abs(growth / (beta * loss) / thickness_factor(a, b) - 1) < 1e-3


# Series resistance: finite-difference radial diffusion with reaction
def finite_difference_rate(a, b, cells=400):
    r = np.linspace(a, b, cells + 1)
    h = abs(b - a) / cells
    half = 0.5 * (r[1:] + r[:-1]) / a
    matrix = np.zeros((cells + 1, cells + 1))
    known = np.zeros(cells + 1)
    matrix[0, 0] = -half[0] - 2 * h / A
    matrix[0, 1] = half[0]
    for i in range(1, cells):
        matrix[i, i - 1:i + 2] = [half[i - 1], -half[i - 1] - half[i], half[i]]
    matrix[-1, -1] = known[-1] = 1.0
    return B / A * np.linalg.solve(matrix, known)[0]


flat = B / (A + 2 * thickness)
free = {}
for name, (a, b) in shapes.items():
    free[name] = newton_rate(a, b, 0.0, volumes)
    assert abs(finite_difference_rate(a, b) / free[name] - 1) < 1e-4
assert free["concave"] < flat < free["convex"]

# Full implicit rate: closed stresses against integrated force balance
full = {}
for name, (a, b) in shapes.items():
    full[name] = newton_rate(a, b, eta, volumes)
    numeric = integrated_rate(a, b, lambda strain: eta * strain, volumes)
    assert abs(numeric / full[name] - 1) < 1e-4
    assert full[name] < flat
    assert full[name] * thickness_factor(a, b) < flat

# One activation volume at a time
single = {}
for name, (a, b) in shapes.items():
    single[name] = [newton_rate(a, b, eta, v) for v in
                    ((Vk, 0, 0), (0, VD, 0), (0, 0, VS))]
assert single["convex"][0] < free["convex"]
assert min(single["convex"][1:]) > free["convex"]
assert max(single["concave"]) < free["concave"]
assert single["concave"][1] < single["concave"][0]

# Small-stress law and its convex threshold against the full rate
weak = 1e-5 * eta
for name, (a, b) in shapes.items():
    measured = np.log(newton_rate(a, b, weak, volumes) / free[name])
    mean = newton_stresses(a, b, free[name], weak)[0]
    predicted = mean / kT * small_stress_bracket(a, b)
    assert abs(measured / predicted - 1) < 2e-3
threshold = nm * brentq(
    lambda x: small_stress_bracket(radius, radius + x * nm) / A3, 5, 100)
for factor, direction in ((0.8, 1), (1.2, -1)):
    b = radius + factor * threshold
    change = (newton_rate(radius, b, weak, volumes)
              - newton_rate(radius, b, 0.0, volumes))
    assert change * direction > 0
thin = 20 * nm
thin_free = newton_rate(radius, radius + thin, 0.0, volumes)
thin_full = newton_rate(radius, radius + thin, eta, volumes)
thin_flat = B / (A + 2 * thin)

# Shear-thinning oxide
shear_volume = 300 * A3
stress_scale = 2 * kT / shear_volume
thinning = []
for low_stress_eta in (eta, 50 * eta):
    def law(strain, eta0=low_stress_eta):
        return stress_scale * np.arcsinh(eta0 * strain / stress_scale)
    for name, (a, b) in shapes.items():
        G = integrated_rate(a, b, law, volumes)
        _, radial, mean = integrated_stresses(a, b, G, law)
        assert G < flat
        thinning.append((low_stress_eta, name, G, radial[-1],
                         mean[0], mean[-1]))

# Same-sign film stress at both corners gives opposite radial stresses
film_difference = -0.1 * GPa
film_normal = {}
for name, (a, b) in shapes.items():
    sol = solve_ivp(lambda q, y: [film_difference / GPa / q],
                    (b / a, 1.0), [0.0], rtol=1e-9, atol=1e-12)
    film_normal[name] = sol.y[0, -1] * GPa
    formula = -film_difference * np.log(b / a)
    assert abs(film_normal[name] / formula - 1) < 1e-6
assert film_normal["convex"] > 0 > film_normal["concave"]

# Other neglected effects, with rough inputs
orientation_ratio = 1.7
slow_face = B / (A * orientation_ratio + 2 * thickness)
surface_energy, shear_modulus = 0.3, 30 * GPa

print(f"Temperature: {temperature:.2f} K; kT = {kT / charge:.4f} eV")
print(f"B = {B / um**2 * hour:.2f} um2/h; A = {A / um:.2f} um; "
      f"B/A = {B / A / rate_unit:.2f} um/h")
print(f"Volume ratio beta = {beta:.1f}; viscosity = {eta:.1e} Pa s")
print(f"Vk, VD, VS = {Vk / A3:.0f}, {VD / A3:.0f}, {VS / A3:.0f} A^3")
print(f"Interface radius = {radius / nm:.0f} nm; "
      f"oxide thickness = {thickness / nm:.0f} nm")
print(f"Flat face: G = {flat / rate_unit:.4f} um/h")
for name, (a, b) in shapes.items():
    mean, normal = newton_stresses(a, b, full[name], eta)
    share_k, share_d = resistance_shares(a, b)
    print(f"{name}: free-surface radius b = {b / nm:.0f} nm")
    print(f"  diffusion length L = {a * abs(np.log(b / a)) / nm:.2f} nm")
    print(f"  stress-free shares: reaction {share_k:.4f}, "
          f"diffusion {share_d:.4f}")
    print(f"  G without stress = {free[name] / rate_unit:.4f} um/h")
    print(f"  G with stress = {full[name] / rate_unit:.4f} um/h; "
          f"ratio to flat = {full[name] / flat:.3f}")
    print(f"  mean stress = {mean / GPa:+.3f} GPa; "
          f"normal stress = {normal / GPa:+.3f} GPa")
    print(f"  factors: k {np.exp(normal * Vk / kT):.3f}, "
          f"D {np.exp(mean * VD / kT):.3f}, C* {np.exp(mean * VS / kT):.3f}")
    print("  G with Vk only, VD only, VS only = "
          + ", ".join(f"{g / rate_unit:.4f}" for g in single[name]) + " um/h")
    print(f"  thickness growth: no stress "
          f"{free[name] * thickness_factor(a, b) / rate_unit:.4f}, "
          f"stress {full[name] * thickness_factor(a, b) / rate_unit:.4f} um/h")
    print(f"  small-stress bracket = {small_stress_bracket(a, b) / A3:+.2f} A^3")
print(f"Convex small-stress threshold thickness = {threshold / nm:.1f} nm")
print(f"Convex, {thin / nm:.0f} nm oxide: G no stress "
      f"{thin_free / rate_unit:.4f}, stress {thin_full / rate_unit:.4f}, "
      f"flat {thin_flat / rate_unit:.4f} um/h")
print(f"Shear-thinning volume = {shear_volume / A3:.0f} A^3; "
      f"stress scale = {stress_scale / GPa:.3f} GPa")
for eta0, name, G, normal, mean_b, mean_a in thinning:
    print(f"Thinning, eta0 = {eta0:.0e} Pa s, {name}: "
          f"G = {G / rate_unit:.4f} um/h; G/flat = {G / flat:.3f}")
    print(f"  normal {normal / GPa:+.3f}; mean at surface {mean_b / GPa:+.3f}, "
          f"at silicon {mean_a / GPa:+.3f} GPa")
print(f"Film hoop minus radial stress (rough) = {film_difference / GPa:+.1f} GPa")
print(f"  its normal stress: convex {film_normal['convex'] / GPa:+.3f}, "
      f"concave {film_normal['concave'] / GPa:+.3f} GPa")
print(f"Orientation: k lower by {orientation_ratio:.1f} (rough) gives flat G = "
      f"{slow_face / rate_unit:.4f} um/h; ratio {slow_face / flat:.3f}")
print(f"Surface energy (rough) = {surface_energy:.1f} J/m2")
for name, (a, b) in shapes.items():
    print(f"  capillary stress, {name} = {surface_energy / b / 1e6:.1f} MPa")
print(f"Shear modulus (rough) = {shear_modulus / GPa:.0f} GPa; "
      f"relaxation time = {eta / shear_modulus:.0f} s")
print(f"Time to grow {thickness / nm:.0f} nm at the flat rate = "
      f"{thickness / flat:.0f} s")
print("all assertions hold")
```

Printed output:

```
Temperature: 1173.15 K; kT = 0.1011 eV
B = 0.20 um2/h; A = 0.50 um; B/A = 0.40 um/h
Volume ratio beta = 2.2; viscosity = 2.0e+12 Pa s
Vk, VD, VS = 25, 50, 5 A^3
Interface radius = 200 nm; oxide thickness = 100 nm
Flat face: G = 0.2857 um/h
convex: free-surface radius b = 300 nm
  diffusion length L = 81.09 nm
  stress-free shares: reaction 0.7551, diffusion 0.2449
  G without stress = 0.3020 um/h
  G with stress = 0.2276 um/h; ratio to flat = 0.796
  mean stress = +0.306 GPa; normal stress = -0.383 GPa
  factors: k 0.554, D 2.576, C* 1.099
  G with Vk only, VD only, VS only = 0.1996, 0.3744, 0.3492 um/h
  thickness growth: no stress 0.2471, stress 0.1862 um/h
  small-stress bracket = -6.35 A^3
concave: free-surface radius b = 100 nm
  diffusion length L = 138.63 nm
  stress-free shares: reaction 0.6433, diffusion 0.3567
  G without stress = 0.2573 um/h
  G with stress = 0.0532 um/h; ratio to flat = 0.186
  mean stress = -0.645 GPa; normal stress = -0.483 GPa
  factors: k 0.474, D 0.137, C* 0.820
  G with Vk only, VD only, VS only = 0.0936, 0.0614, 0.1479 um/h
  thickness growth: no stress 0.3977, stress 0.0822 um/h
  small-stress bracket = +34.90 A^3
Convex small-stress threshold thickness = 55.3 nm
Convex, 20 nm oxide: G no stress 0.3717, stress 0.3929, flat 0.3704 um/h
Shear-thinning volume = 300 A^3; stress scale = 0.108 GPa
Thinning, eta0 = 2e+12 Pa s, convex: G = 0.2630 um/h; G/flat = 0.921
  normal -0.201; mean at surface +0.206, at silicon +0.090 GPa
Thinning, eta0 = 2e+12 Pa s, concave: G = 0.0886 um/h; G/flat = 0.310
  normal -0.346; mean at surface -0.323, at silicon -0.523 GPa
Thinning, eta0 = 1e+14 Pa s, convex: G = 0.1827 um/h; G/flat = 0.639
  normal -0.511; mean at surface +0.586, at silicon +0.163 GPa
Thinning, eta0 = 1e+14 Pa s, concave: G = 0.0222 um/h; G/flat = 0.078
  normal -0.722; mean at surface -0.596, at silicon -1.168 GPa
Film hoop minus radial stress (rough) = -0.1 GPa
  its normal stress: convex +0.041, concave -0.069 GPa
Orientation: k lower by 1.7 (rough) gives flat G = 0.1905 um/h; ratio 0.667
Surface energy (rough) = 0.3 J/m2
  capillary stress, convex = 1.0 MPa
  capillary stress, concave = 3.0 MPa
Shear modulus (rough) = 30 GPa; relaxation time = 67 s
Time to grow 100 nm at the flat rate = 1260 s
all assertions hold
```
